# Deming Regression for the Effective Work Function from Flat-Band Data

## Definitions and conventions

A set of $n$ metal/high-k/SiO$_2$/p-Si capacitors shares one metal and one high-k film, while the SiO$_2$ interlayer varies in thickness, as on a slant-etched wafer. For capacitor $i$, $\xi_i$ is the true equivalent oxide thickness (EOT): the SiO$_2$ thickness with the same capacitance per area as the whole dielectric. The flat-band voltage $V_{fb}$ is the gate voltage, relative to the silicon, at which the field in the silicon vanishes.

We measure
$$x_i=\xi_i+u_i,\qquad y_i=V_{fb,i}+v_i .$$
The errors $u_i,v_i$ are Gaussian with zero mean, independent of each other and between capacitors, with standard deviations $\sigma_x$ and $\sigma_y$. The $\xi_i$ are fixed unknown numbers. The ratio $\delta=\sigma_y^2/\sigma_x^2$ is taken as known.

A bar denotes a mean over capacitors, a tilde a deviation from that mean, and $m=n-1$. The sample moments are
$$S_{xx}=\frac1m\sum\tilde x_i^2,\quad S_{yy}=\frac1m\sum\tilde y_i^2,\quad S_{xy}=\frac1m\sum\tilde x_i\tilde y_i .$$
For the true thicknesses, $T=\sum\tilde\xi_i^2$ and $S=T/m$. Fitted slope and intercept are $b$ and $a$; their true values are $\beta$ and $\alpha$.

## Why the data lie on a line

Let positive charge of number density $N$ per area sit at the Si/SiO$_2$ interface. At flat band the silicon side carries no field, so Gauss's law gives a displacement $qN$ pointing from the interface to the gate. The potential falls along the field, and the gate lies lower than the silicon by $qN\xi/\varepsilon_{ox}$. Adding the work-function difference,
$$V_{fb}=\alpha+\beta\xi,\qquad \alpha=\frac{\Phi_{\rm eff}-\Phi_s}{q},\qquad \beta=-\frac{qN}{\varepsilon_{ox}} .$$
Here $\Phi_s$ is the silicon work function. The effective work function $\Phi_{\rm eff}$ includes any interface dipole that does not change along the series. The intercept gives the work function and the slope gives the charge.

## Four points by hand

Take pure numbers with equal error variances, $\delta=1$, and the true line $y=-\xi$. Choose
$$\xi=(3,3,7,7),\quad u=(-1,1,-1,1),\quad v=(1,-1,-1,1).$$
These errors sum to zero and are orthogonal to each other and to $\tilde\xi$, so no accidental correlation disturbs the example. The data are
$$x=(2,4,6,8),\qquad y=(-2,-4,-8,-6),$$
with means $5$ and $-5$. The deviations are $(-3,-1,1,3)$ and $(3,1,-3,-1)$, hence
$$\sum\tilde x^2=20,\qquad \sum\tilde y^2=20,\qquad \sum\tilde x\tilde y=-16 .$$

Ordinary least squares (OLS) of $y$ on $x$ gives slope $-16/20=-0.8$ and intercept $-5+0.8\times5=-1$. The true values are $-1$ and $0$. The thickness errors have added $4$ to the true sum $\sum\tilde\xi^2=16$ in the denominator and nothing to the numerator. The line is too flat, and since it pivots about the centroid, its intercept is wrong too.

With equal errors in both directions, the sensible distance from a point to the line is the perpendicular one, whose square is $(y-a-bx)^2/(1+b^2)$. For a line through the centroid the sum is
$$Q(b)=\frac{20+32b+20b^2}{1+b^2}=20+\frac{32b}{1+b^2}.$$
Its derivative is $32(1-b^2)/(1+b^2)^2$, zero at $b=\pm1$. At $b=-1$, $Q=4$, the minimum; at $b=+1$, $Q=36$, the maximum. The OLS line has $Q=20-25.6/1.64\approx4.39$. The minimum returns slope $-1$ and intercept $-5+5=0$, the true line. Real errors are not so neatly orthogonal, so this exact recovery becomes a statistical statement.

## The general fit

For Gaussian errors, maximum likelihood means minimizing
$$\sum_i\left[\frac{(y_i-a-b\xi_i)^2}{\sigma_y^2}+\frac{(x_i-\xi_i)^2}{\sigma_x^2}\right]$$
over $a$, $b$ and all the $\xi_i$. Set $r_i=y_i-a-bx_i$ and $e_i=\xi_i-x_i$. One term is $(r_i-be_i)^2/\sigma_y^2+e_i^2/\sigma_x^2$. Setting its derivative with respect to $e_i$ to zero gives
$$e_i=\frac{b\sigma_x^2r_i}{W},\qquad r_i-be_i=\frac{\sigma_y^2r_i}{W},\qquad W=\sigma_y^2+b^2\sigma_x^2 .$$
Inserting these, the term becomes $r_i^2(\sigma_y^2+b^2\sigma_x^2)/W^2=r_i^2/W$. What remains is
$$Q(a,b)=\frac{\sum(y_i-a-bx_i)^2}{\sigma_y^2+b^2\sigma_x^2}.$$
The derivative with respect to $a$ requires $\sum r_i=0$, so $a=\bar y-b\bar x$. Then
$$Q(b)=\frac{m}{\sigma_x^2}\,\frac{S_{yy}-2bS_{xy}+b^2S_{xx}}{\delta+b^2}.$$
The numerator of the derivative, divided by two, is
$$(bS_{xx}-S_{xy})(\delta+b^2)-b(S_{yy}-2bS_{xy}+b^2S_{xx}).$$
The cubic terms cancel, leaving
$$g(b)=b^2S_{xy}+b(\delta S_{xx}-S_{yy})-\delta S_{xy}=0 .$$
The product of the roots is $-\delta$, so they have opposite signs. The sign of $Q'$ is that of $g$. For $S_{xy}>0$ the parabola opens upward and $g$ rises through zero at the positive root; for $S_{xy}<0$ it opens downward and rises through zero at the negative root. The minimum is therefore the root with the sign of $S_{xy}$. With
$$D=S_{yy}-\delta S_{xx},\qquad R=\sqrt{D^2+4\delta S_{xy}^2},$$
it is
$$b=\frac{D+R}{2S_{xy}}\quad(D\ge0),\qquad b=\frac{2\delta S_{xy}}{R-D}\quad(D<0).$$
The two forms are equal, because $(R+D)(R-D)=4\delta S_{xy}^2$; choosing by the sign of $D$ avoids subtracting nearly equal numbers. If $S_{xy}=0$, the data define no sloping line and the case must be reported separately.

The algorithm is then:

1. Compute the means and the three moments.
2. Compute $D$ and $R$, and take $b$ from the form that suits the sign of $D$.
3. Set $a=\bar y-b\bar x$, $\Phi_{\rm eff}=qa+\Phi_s$ and $N=-b\,\varepsilon_{ox}/q$.

Two limits check the formula. For $\delta\to\infty$ the thickness is free of error by comparison, and $b\to S_{xy}/S_{xx}$, the OLS slope. For $\delta\to0$ the voltage is, and $b\to S_{yy}/S_{xy}$, the inverse regression. Moreover, at $b_O=S_{xy}/S_{xx}$,
$$g(b_O)=b_O\left(\frac{S_{xy}^2}{S_{xx}}-S_{yy}\right),$$
where the bracket is not positive, by the Cauchy–Schwarz inequality. This sign places $b_O$ between the two roots, so $|b_O|\le|b|$ in every data set with $S_{xy}\neq0$.

## What the two fits converge to

For many capacitors the moments tend to
$$S_{xx}\to S+\sigma_x^2,\qquad S_{xy}\to\beta S,\qquad S_{yy}\to\beta^2S+\delta\sigma_x^2 .$$
OLS tends to $\beta S/(S+\sigma_x^2)$, which is too flat. In $D$ the noise cancels: $D\to(\beta^2-\delta)S$. Then $R\to(\beta^2+\delta)S$ and $b\to2\beta^2S/(2\beta S)=\beta$. Deming regression is consistent.

For a finite set the mean OLS slope can be found exactly. Given the thickness errors, the voltage errors average out of $b_O$, so
$$\lambda\equiv\frac{\langle b_O\rangle}{\beta}=\left\langle\frac{\sum\tilde x_i\tilde\xi_i}{\sum\tilde x_i^2}\right\rangle .$$
Divide all deviations by $\sigma_x$. They form a vector $X$ in $m$ dimensions with unit Gaussian noise about a mean of squared length $\tau=T/\sigma_x^2$. Write $1/|X|^2=\int_0^\infty e^{-s|X|^2}ds$. For the component $X_1$ along the mean, completing the square gives
$$\langle X_1e^{-sX_1^2}\rangle=\frac{\sqrt\tau}{(1+2s)^{3/2}}\,e^{-s\tau/(1+2s)} .$$
Each of the other $m-1$ components contributes $(1+2s)^{-1/2}$. One more factor $\sqrt\tau$ comes from $\tilde\xi$. With $w=1/(1+2s)$, $ds=-dw/(2w^2)$,
$$\lambda=\frac\tau2\int_0^1w^{m/2-1}e^{-\tau(1-w)/2}\,dw .$$
For $n\ge3$ the power of $w$ does not exceed one, so $\lambda\le1-e^{-\tau/2}<1$: the mean slope is attenuated.

For Gaussian errors $\bar x$ is independent of the deviations, and hence of $b_O$. Therefore
$$\langle a_O\rangle=\alpha+\beta\bar\xi-\lambda\beta\bar\xi=\alpha+\beta(1-\lambda)\bar\xi .$$
Positive interface charge has $\beta<0$, so OLS makes the work function too low on average; negative charge makes it too high. The bias is the slope error carried over the distance from the centroid to zero thickness.

A very noisy case shows that the finite-sample factor matters. For five points with $\tau=2.5$ and $m=4$, the integral is $\lambda=1-(1-e^{-1.25})/1.25=0.4292$. Simulation gives 0.4291, while the large-sample expression $1/(1+m/\tau)$ gives 0.385.

## How far the Deming result scatters

Plot $y$ vertically against $\sqrt\delta\,x$ horizontally, so that the noise is equally strong in all directions. Reflection in the true line then leaves the noise distribution unchanged and reflects the fitted line. The angle error is symmetric about zero, and the median slope is the true one, apart from the chance that the fitted line swings past the vertical. That chance is negligible for well-spread data, but in the five-point case above, with $\delta=1$ and $\beta=1$, it is about 9% and the median slope is 0.78.

The mean is another matter. A slope larger in size than $B$ requires an angle within about $\sqrt\delta/B$ of the vertical. The angle has a finite probability density there, so the probability falls as $1/B$ and the mean does not exist. In the five-point case above, with $\delta=1$ and $\beta=1$, the probability of $|b|>20$ was 1.98 times that of $|b|>40$; the law predicts 2. For well-spread data this tail is too rare to be seen, but it is why the median is quoted here.

For small errors the scatter follows from $g$. Let $r=y-\alpha-\beta x=v-\beta u$, with variance $\sigma_r^2=\sigma_y^2+\beta^2\sigma_x^2$. Multiplying out shows
$$-m\,g(\beta)=\sum(\delta\tilde x_i+\beta\tilde y_i)\,\tilde r_i .$$
To leading order $g'(\beta)=(\delta+\beta^2)S$, so linearizing $g(b)=0$ gives
$$b-\beta\approx\frac{\sum(\delta\tilde x_i+\beta\tilde y_i)\tilde r_i}{(\delta+\beta^2)T}.$$
The first factor in the sum is $(\delta+\beta^2)\tilde\xi_i+(\delta\tilde u_i+\beta\tilde v_i)$. Its noise is uncorrelated with $r$, since $\beta\sigma_y^2-\delta\beta\sigma_x^2=0$, and has variance $\delta^2\sigma_x^2+\beta^2\sigma_y^2=\sigma_y^2(\delta+\beta^2)$. Using $\sigma_r^2=\sigma_x^2(\delta+\beta^2)$ as well,
$$\operatorname{var}b\approx\frac{\sigma_r^2}{T}+\frac{m\sigma_x^2\sigma_y^2}{T^2},\qquad
\operatorname{var}a\approx\frac{\sigma_r^2}{n}+\bar\xi^2\operatorname{var}b .$$
The second result follows from $a-\alpha=\bar r-(b-\beta)\bar x$, where $\bar r$ is independent of the deviations.

## Forty synthetic capacitors

The EOT runs evenly from 1.0 to 2.2 nm, with $\bar\xi=1.6$ nm and $S=0.1294$ nm$^2$. The errors are $\sigma_x=0.15$ nm and $\sigma_y=10$ mV, so $\delta=0.01^2/0.15^2=0.004444$ V$^2$/nm$^2$. The true work function is 4.600 eV and $N=2\times10^{12}$ cm$^{-2}$, which gives $\beta=-0.0928$ V/nm. For $10^{17}$ cm$^{-3}$ acceptors at 300 K,
$$\Phi_s=4.05+1.12-0.025852\ln\frac{3\times10^{19}}{10^{17}}=5.0225\ \text{eV},$$
so $\alpha=-0.4225$ V.

One data set has $\bar x=1.60459$ nm, $\bar y=-0.572105$ V, $S_{xx}=0.163280$ nm$^2$, $S_{yy}=0.00129878$ V$^2$ and $S_{xy}=-0.0129347$ V nm. OLS gives
$$b_O=\frac{-0.0129347}{0.163280}=-0.0792\ \text{V/nm},\qquad a_O=-0.4450\ \text{V}.$$
For the Deming fit, $D=0.00129878-0.00072569=0.00057309$ V$^2$ and $R=0.0018174$ V$^2$, so
$$b=\frac{0.00057309+0.0018174}{-0.0258694}=-0.0924\ \text{V/nm},$$
$$a=-0.572105+0.09240\times1.60459=-0.4238\ \text{V}.$$
Direct minimization over all 42 unknowns gives the same line within $10^{-6}$ V/nm in slope. The work functions are 4.578 eV from OLS and 4.599 eV from Deming, and the charges are $1.71$ and $1.99\times10^{12}$ cm$^{-2}$.

The Deming error of about 1 meV is partly luck. The variance formulas give a standard deviation of 7.9 mV/nm for the slope and 12.9 meV for the work function. The claim of bias needs repetition, and 40,000 data sets with the same thicknesses and error sizes gave:

| Quantity | OLS | Deming |
|---|---:|---:|
| Slope divided by $\beta$ | 0.857 (mean) | 0.999 (median) |
| Work-function error, meV | −21.3 (mean) | −0.1 (median) |
| Work-function rms error, meV | 23.6 | 13.0 |

The formulas predict $\lambda=0.857$ and an OLS bias of $-0.0928\times0.1426\times1.6$ V, or $-21.2$ mV. Deming was closer to the true work function in 82% of the sets, so OLS still won in about one set in six. More capacitors over the same range shrink the scatter of both fits, but not the limiting bias of OLS.

The minimized $Q$ checks the assumed noise level. With two parameters fitted it should average close to $n-2=38$ when the errors are small; the simulated mean was 37.96, and the single set gave 40.4.

## When the error model is wrong

The three second moments cannot fix the four unknowns $\beta$, $S$, $\sigma_x$ and $\sigma_y$, so a fit built on these moments alone needs $\delta$ from elsewhere. Repeated readings of one capacitor give part of it, but miss errors common to all the readings, such as a wrong area. In this example, doubling $\delta$ shifts the large-sample Deming work function by −6.4 meV, and halving it by +5.3 meV. A correlation of +0.3 between the two errors, ignored in the fit, shifts it by +1.9 meV. The correlation can be stronger and of the other sign when both numbers come from one C–V curve: in a classical C–V model at this doping, an area error that varies between capacitors and is worth 0.15 nm of EOT moves the extracted $V_{fb}$ by about 10 mV, with a correlation near $-1$, and the Deming work function comes out about 6 meV too low.

Extra information can replace $\delta$. If a quantity $z$ follows $\xi$ but is independent of both errors, such as the position along the slant, the slope $\sum\tilde z_iy_i/\sum\tilde z_ix_i$ is consistent without $\delta$. With $\xi$ exactly linear in position, it gives an rms work-function error of about 13 meV in this example, as small as that of Deming.

A more serious failure arises when $x$ is not a measurement at all. Suppose $x$ is a target thickness and the true value scatters about it, $\xi=x+u$ with $u$ independent of $x$ (Berkson error). Then
$$y=\alpha+\beta x+(\beta u+v),$$
and the bracket is independent of $x$. OLS is now unbiased; its simulated mean slope was 1.000 times $\beta$. Deming corrects an attenuation that is not there: its median slope was 1.18 times $\beta$, and the large-sample work function is 27 meV too high. How $x$ was obtained must be settled before the fit is chosen.

## Beside a real gate stack

The parameters are rough values for a TiN/HfO$_2$/SiO$_2$/p-Si stack, with 2.5 nm of high-k of relative permittivity 20, which contributes 0.49 nm of EOT. The charge is high for a well-annealed Si/SiO$_2$ interface. With thicknesses and errors held fixed, the OLS bias is proportional to $N$, so $2\times10^{11}$ cm$^{-2}$ would give about 2 meV; OLS then has the smaller rms error, about 7 meV against 8 meV for Deming. The thickness error of 0.15 nm, about a tenth of the mean EOT, is also large, and the range is narrow. With $\sigma_x=0.05$ nm the OLS bias falls to about 3 meV and both fits have an rms error near 8 meV; with $\sigma_x=0.15$ nm and EOT from 1 to 5 nm the bias is about 4 meV. The oxide field at flat band, 0.93 MV/cm, is about a tenth of a rough 10 MV/cm breakdown field.

Real stacks also depart from the model in ways that no treatment of random error repairs; some bend the line, others leave it straight but move its intercept. The interlayer here is only 0.5 to 1.7 nm thick, a range in which measured $V_{fb}$ often bends away from the line (roll-off); that effect is not sized here. The largest effect sized here is a common thickness offset. If the finite capacitance of the accumulation layer is left in the EOT, all $x_i$ are too large. When every capacitor is read at the same accumulation charge per area, the excess is a common $c$, and the line becomes $y=(\alpha-\beta c)+\beta x$. For a rough $c=0.3$ nm the work function comes out 28 meV too high. In OLS this error slightly more than cancels the intercept bias caused by attenuation, though the slope stays too flat: the mean work-function bias becomes $-21.2+0.857\times27.8\approx+3$ meV. A nearly correct OLS result may thus rest on two cancelling errors. These numbers do not carry over to readings at a common gate voltage: there the thicker capacitors hold less charge and have a larger excess, so the slope changes too and the intercept shifts by less than a common offset of the same mean size would give.

Charge $N_h$ at the high-k/SiO$_2$ interface adds $-qN_h\xi_{hk}/\varepsilon_{ox}$, where $\xi_{hk}$ is the EOT of the high-k film. This is constant along the series and passes straight into the intercept: $-23$ meV for $10^{12}$ cm$^{-2}$. Several series with different high-k thicknesses, extrapolated to $\xi_{hk}=0$, would remove it if $N_h$ stayed the same.

Smaller shifts, for the assumed inputs, are:

- +6 meV from $10^{18}$ cm$^{-3}$ of positive bulk charge in the interlayer, which also bends the line;
- −6 meV from tunnelling current through the series resistance, with a 10 mV drop at the thinnest capacitor that falls tenfold per 0.2 nm (this needs 1 A/cm$^2$ at flat band, orders of magnitude above direct tunnelling through this stack, so it describes a leaky film);
- −5 meV from doping 20% above the assumed value;
- +6 to +9 meV from a chuck 10 K warmer than assumed, the upper value if all the gap shrinkage is placed at the valence band, with the metal work function held fixed;
- +2 meV from incomplete ionization of the acceptors.

The 13 meV scatter of the Deming result is therefore its random uncertainty alone. The thickness correction and the high-k interface charge each need their own entry in the error budget. The numerical output below lists the inputs and the separate shifts.

## Numbers as computed

```
capacitors n = 40, EOT 1.0 to 2.2 nm
mean EOT = 1.600 nm, variance S = 0.12939 nm^2
sigma_x = 0.15 nm, sigma_y = 10 mV
delta = 0.004444 V^2/nm^2
high-k: 2.5 nm, k = 20, EOT part = 0.4875 nm
Si: chi 4.05 eV, gap 1.12 eV, Nv 3e+19 cm^-3
acceptors 1e+17 cm^-3, T = 300 K, kT = 25.85 meV
silicon work function = 5.0225 eV
true: EWF 4.600 eV, interface charge 2.0e+12 cm^-2
true: alpha = -0.4225 V, beta = -0.09280 V/nm
-- one data set --
mean x = 1.60459 nm, mean y = -0.572105 V
Sxx = 0.163280 nm^2, Syy = 0.00129878 V^2
Sxy = -0.0129347 V nm
OLS: slope -0.07922 V/nm, intercept -0.4450 V
Deming: slope -0.09240 V/nm, intercept -0.4238 V
EWF: OLS 4.5776 eV, Deming 4.5987 eV
charge: OLS 1.707e+12 cm^-2
charge: Deming 1.992e+12 cm^-2
Deming weighted residual sum = 40.39 (n-2 = 38)
-- 40000 data sets --
tau = 224.27, exact lambda = 0.85744
large-sample lambda = 0.85187
OLS mean slope / beta = 0.85680
OLS EWF bias: formula -21.17 meV
OLS EWF bias: simulated -21.25 meV
Deming median slope / beta = 0.99921
Deming median EWF error = -0.06 meV
Deming slope spread: formula 7.85 mV/nm
Deming slope spread: simulated 7.90 mV/nm
Deming EWF spread: formula 12.85 meV
Deming EWF spread: simulated 12.95 meV
EWF rms error: OLS 23.57, Deming 12.96 meV
fraction with Deming EWF closer = 0.823
mean weighted residual sum = 37.96
noisy n=5: lambda exact 0.4292, simulated 0.4291
noisy n=5: P(|b|>20)/P(|b|>40) = 1.977
-- limits of use, Deming EWF shift --
delta twice too large: -6.41 meV
delta half as large: 5.33 meV
error correlation +0.3: 1.85 meV
Berkson: OLS mean slope / beta = 1.0004
Berkson: Deming median slope / beta = 1.1791
Berkson: Deming EWF shift 27.26 meV
-- omitted physics, shift of extracted EWF --
EOT offset +0.3 nm: +27.84 meV
high-k interface charge 1e12 cm^-2: -22.62 meV
interlayer bulk charge 1e18 cm^-3: +6.20 meV
tunnel current x series resistance: -6.45 meV
doping 20% above assumed: -4.71 meV
incomplete ionization (45 meV level): +1.77 meV
degeneracy of holes: -0.03 meV
chuck 10 K warmer: +8.73 meV
leak inputs: 1.0 A/cm^2, 0.0001 cm^2, 100 ohm
leak falls tenfold per 0.2 nm of EOT
largest omission: EOT offset +0.3 nm
oxide field at flat band = 0.928 MV/cm
fraction of rough 10 MV/cm breakdown = 0.093
```
